**Contact resistance under a global back gate and a confined top gate**

The program tests the claim that a top contact's resistance $R_c$ is set by the electron density $n$ in the sheet beneath the metal, which a global back gate can raise and a top gate confined between the contacts hardly changes. Here $u$ is the band edge above the metal's Fermi level, $f_0$ the occupation at that edge, $D$ the density of states, $\gamma$ the escape rate into the metal, and $C_m$, $C_b$, $C_t$ the capacitances to contact metal, back gate and top gate. It asserts that the closed forms for filling and exchange agree with quadrature, that the gate response agrees with finite differences, and that the transmission-line formula agrees with a discretized contact. A nonlinear two-dimensional Poisson solution then compares both devices at equal channel density, and the top gate's fringing potential is asserted to match its integral formula within 10 % at depths of 20 and 40 nm. The output gives 2.7 kΩ µm for the back-gated contact and 308 kΩ µm for the top-gated one, against 343 kΩ µm without bias. A bottom gate confined between the contacts, on a 10 nm oxide and starting 10 nm from the contact edge, gives 310 kΩ µm, so lying below is not enough in that geometry. On a thicker oxide the fringing field of such a gate can reach far under the contact and lower $R_c$ considerably. The last lines size effects outside the basic model, among them evanescent injection at the contact edge, which halves the top-gated value in a generous estimate that takes the channel's full occupation right up to the edge, and also vary temperature and barrier.

## Verification by program

```python
"""
Result under test: the resistance of a metal top contact on a 2D semiconductor
is set by the carriers beneath the metal. A global back gate accumulates them;
a top gate confined between the contacts hardly changes them.
Symbols: phi = potential of the sheet (V), u = barrier - phi = band edge above
the metal Fermi level (eV), n = sheet density, D = density of states,
f0 = occupation at the band edge, gamma = escape rate from sheet to metal,
C_m, C_b, C_t = capacitances to contact metal, back gate, top gate.
Internal units: nm, V, elementary charge; capacitance in e/(V nm^2).
The sheet lies at y = 0, the contact metal covers x <= 0, y >= gap.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import expit

# ---------- rough parameters, regime of monolayer MoS2 on SiO2 ----------
e = sc.e
EPS0 = sc.epsilon_0 / e * 1e-9             # e/(V nm)
T_ROOM, T_HOT = 300.0, 358.0
KT = sc.k * T_ROOM / e
MASS, DEGENERACY = 0.5, 4                  # electron masses; spin x valley
BARRIER = 0.15                             # eV
GAP, K_GAP = 0.5, 2.0                      # nm, relative permittivity
T_BACK, K_BACK, V_BACK = 90.0, 3.9, 30.0
T_TOP, K_TOP, SPACER = 10.0, 16.0, 10.0
MOBILITY = 30e-4                           # m^2/(V s)
GAMMA = 3e10                               # 1/s
L_CONTACT, L_CHANNEL = 300.0, 300.0        # nm
D = DEGENERACY * MASS * sc.m_e / (2 * np.pi * sc.hbar**2) * e * 1e-18
C_M = EPS0 * K_GAP / GAP
C_B = EPS0 * K_BACK / T_BACK
C_T = EPS0 * K_TOP / T_TOP
TO_CM2 = 1e14                              # nm^-2 -> cm^-2
TO_UF = e * 1e14 * 1e6                     # e/(V nm^2) -> uF/cm^2


def density(u, kt=KT):
    return D * kt * np.logaddexp(0.0, -u / kt)


def occupation(u, kt=KT):
    return expit(-u / kt)


def balance(v_back, barrier=BARRIER, kt=KT, c_metal=C_M, trap_dos=0.0):
    """Sheet potential from charge balance in a laterally uniform region."""
    def excess(phi):
        return (C_B * v_back - (c_metal + C_B + trap_dos) * phi
                - density(barrier - phi, kt))
    return brentq(excess, -5.0, 50.0, xtol=1e-14)


def line_model(u, kt=KT):
    """rho_c (ohm m^2), R_sheet (ohm), L_T (m), R_c W (kohm um)."""
    rho = 1 / (e * D * 1e18 * GAMMA * occupation(u, kt))
    sheet = 1 / (e * MOBILITY * density(u, kt) * 1e18)
    transfer = np.sqrt(rho / sheet)
    r_c = np.sqrt(rho * sheet) / np.tanh(L_CONTACT * 1e-9 / transfer)
    return rho, sheet, transfer, r_c * 1e3


def network(x, u):
    """Solve the distributed contact for unit current entering at x = 0."""
    h = np.diff(x) * 1e-9
    sigma = e * MOBILITY * density(u) * 1e18
    link = 0.5 * (sigma[1:] + sigma[:-1]) / h
    width = np.zeros(len(x))
    width[1:] += h / 2
    width[:-1] += h / 2
    diagonal = e * D * 1e18 * GAMMA * occupation(u) * width
    diagonal[1:] += link
    diagonal[:-1] += link
    band = np.zeros((3, len(x)))
    band[0, 1:] = -link
    band[1] = diagonal
    band[2, :-1] = -link
    source = np.zeros(len(x))
    source[-1] = 1.0
    voltage = solve_banded((1, 1), band, source)
    return voltage[-1] * 1e3, voltage


def graded(length, h0, ratio):
    steps = [h0]
    while sum(steps) < length:
        steps.append(steps[-1] * ratio)
    nodes = np.concatenate([[0.0], np.cumsum(steps)])
    return nodes * length / nodes[-1]


def two_sided(length, h0, ratio):
    half = graded(length / 2, h0, ratio)
    return np.concatenate([half, length - half[-2::-1]])


def poisson(t_back, v_back, back_start=-np.inf, v_top=None, k_top=1.0,
            h0=0.05, ratio=1.15, gap_cells=6):
    """Nonlinear 2D Poisson solution; returns x and sheet potential."""
    x = np.concatenate([-graded(L_CONTACT, h0, ratio)[::-1],
                        two_sided(SPACER, h0, ratio)[1:],
                        SPACER + graded(L_CHANNEL, h0, ratio)[1:]])
    y = np.concatenate([-graded(t_back, h0, ratio)[::-1],
                        np.linspace(0, GAP, gap_cells + 1)[1:],
                        GAP + two_sided(T_TOP - GAP, h0, ratio)[1:],
                        T_TOP + graded(30.0, 2 * h0, ratio)[1:]])
    hx, hy = np.diff(x), np.diff(y)
    xc = (0.5 * (x[1:] + x[:-1]))[:, None]
    yc = (0.5 * (y[1:] + y[:-1]))[None, :]
    eps = np.where(yc < 0, K_BACK,
                   np.where((xc < 0) & (yc < GAP), K_GAP, k_top)) * EPS0
    a = eps * hy[None, :] / 2
    b = eps * hx[:, None] / 2
    gx = (np.pad(a, ((0, 0), (0, 1))) + np.pad(a, ((0, 0), (1, 0)))) \
        / hx[:, None]
    gy = (np.pad(b, ((0, 1), (0, 0))) + np.pad(b, ((1, 0), (0, 0)))) \
        / hy[None, :]
    size = len(x) * len(y)
    index = np.arange(size).reshape(len(x), len(y))
    p = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    q = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    matrix = coo_matrix((np.concatenate([g, g, -g, -g]),
                         (np.concatenate([p, q, p, q]),
                          np.concatenate([p, q, q, p]))),
                        shape=(size, size)).tocsr()
    phi = np.zeros((len(x), len(y)))
    fixed = np.zeros_like(phi, dtype=bool)
    fixed[:, 0] = True
    phi[:, 0] = np.where(x >= back_start - 1e-9, v_back, 0.0)
    fixed |= (x[:, None] <= 1e-9) & (y[None, :] >= GAP - 1e-9)
    if v_top is not None:
        gate = (x[:, None] >= SPACER - 1e-9) & (y[None, :] >= T_TOP - 1e-9)
        fixed |= gate
        phi[gate] = v_top
    phi = phi.ravel()
    free = np.flatnonzero(~fixed.ravel())
    sheet = index[:, np.argmin(np.abs(y))]
    width = np.zeros(len(x))
    width[1:] += hx / 2
    width[:-1] += hx / 2
    core = matrix[free][:, free]
    for _ in range(60):
        charge, slope = np.zeros(size), np.zeros(size)
        u = BARRIER - phi[sheet]
        charge[sheet] = width * density(u)
        slope[sheet] = width * D * occupation(u)
        residual = (matrix @ phi + charge)[free]
        step = spsolve((core + diags(slope[free])).tocsc(), -residual,
                       permc_spec="MMD_AT_PLUS_A")
        phi[free] += step
        if np.max(np.abs(step)) < 1e-9:
            return x, phi[sheet]
    raise RuntimeError("Poisson iteration did not converge")


def contact_of(x, phi):
    under = x <= 1e-9
    return network(x[under], BARRIER - phi[under])[0]


def access_of(x, phi):
    """Extra resistance of the sheet next to the contact, kohm um."""
    part = (x >= -1e-9) & (x <= 100.0)
    resist = 1 / (e * MOBILITY * density(BARRIER - phi) * 1e18)
    return trapezoid(resist[part] - resist[-1], x[part]) * 1e-9 * 1e3


# ---------- sheet filling and exchange with the metal ----------
for u in (0.15, 0.02, -0.05):
    integral = quad(lambda en: D * expit(-en / KT), u, u + 2.0,
                    epsabs=1e-13, limit=200)[0]
    assert abs(integral / density(u) - 1) < 1e-6
    bias = 1e-3
    flow = quad(lambda en: expit(-(en - bias / 2) / KT)
                - expit(-(en + bias / 2) / KT), u, u + 2.0,
                epsabs=1e-13, limit=200)[0]
    assert abs(flow / bias / occupation(u) - 1) < 1e-3

# ---------- response of the sheet to the back gate ----------
phi_off, phi_on = balance(0.0), balance(V_BACK)
u_off, u_on = BARRIER - phi_off, BARRIER - phi_on
for v in (1.0, 15.0, V_BACK):
    dv = 1e-3
    hi, lo = balance(v + dv), balance(v - dv)
    c_q = D * occupation(BARRIER - balance(v))
    total = C_B + C_M + c_q
    dn = (density(BARRIER - hi) - density(BARRIER - lo)) / (2 * dv)
    assert abs((hi - lo) / (2 * dv) / (C_B / total) - 1) < 1e-4
    assert abs(dn / (C_B * c_q / total) - 1) < 1e-4

# ---------- contact network against the transmission-line result ----------
x_test = -graded(L_CONTACT, 0.05, 1.1)[::-1]
for u in (u_off, u_on):
    r_net = network(x_test, np.full(len(x_test), u))[0]
    assert abs(r_net / line_model(u)[3] - 1) < 0.01
x_long = np.linspace(-3000.0, 0.0, 6001)
slopes = []
for u in (0.30, -0.30):
    r1 = network(x_long, np.full(len(x_long), u))[0]
    r2 = network(x_long, np.full(len(x_long), u - 0.01))[0]
    slopes.append(np.log(r2 / r1) / np.log(density(u - 0.01) / density(u)))
assert abs(slopes[0] + 1) < 0.01 and abs(slopes[1] + 0.5) < 0.01
profile = network(x_long, np.full(len(x_long), u_off))[1]
depth = -np.interp(profile[-1] / np.e, profile, x_long)
diffusion = np.sqrt(MOBILITY * density(u_off)
                    / (D * occupation(u_off) * GAMMA)) * 1e9
assert abs(depth / diffusion - 1) < 0.01

# ---------- both devices at equal channel density ----------
psi = balance(V_BACK, c_metal=0.0)
n_channel = density(BARRIER - psi)
v_top = psi + (n_channel + C_B * psi) / C_T
xb, phi_b = poisson(T_BACK, V_BACK)
xt, phi_t = poisson(T_BACK, 0.0, v_top=v_top, k_top=K_TOP)
for phi in (phi_b, phi_t):
    assert abs(density(BARRIER - phi[-1]) / n_channel - 1) < 0.01
assert abs(density(BARRIER - phi_b[0]) / density(u_on) - 1) < 0.005
assert abs(density(BARRIER - phi_t[0]) / density(u_off) - 1) < 0.01
r_off, r_on = line_model(u_off)[3], line_model(u_on)[3]
r_back, r_top = contact_of(xb, phi_b), contact_of(xt, phi_t)
assert abs(r_back / r_on - 1) < 0.10       # edge fringing is left out of r_on
assert r_top > 10 * r_back
assert np.log(r_off / r_top) < 0.25 * np.log(r_off / r_back)
xc, phi_c = poisson(T_BACK, 0.0, v_top=v_top, k_top=K_TOP,
                    h0=0.075, ratio=1.25, gap_cells=4)
grid_change = abs(contact_of(xc, phi_c) / r_top - 1)
assert grid_change < 0.05

# ---------- fringing potential beneath the metal ----------
def kernel(s):
    return np.pi / (4 * T_BACK**2) / np.sinh(np.pi * s / (2 * T_BACK))**2

fringe = {}
right = xt >= -1e-9
for s in (20.0, 40.0):
    step_field = 1 / T_BACK / np.expm1(np.pi * s / T_BACK)
    direct = quad(lambda xp: kernel(s + xp), 0, 1500.0, limit=200)[0]
    assert abs(direct / step_field - 1) < 1e-5
    field = trapezoid((phi_t[right] - phi_t[0]) * kernel(s + xt[right]),
                      xt[right])
    stiffness = C_M + C_B + D * occupation(u_off)
    predicted = EPS0 * K_BACK * field / stiffness
    bound = EPS0 * K_BACK * psi * step_field / stiffness
    solved = np.interp(-s, xt, phi_t) - phi_t[0]
    # the formula drops terms of relative order (gap length)/(depth)
    assert abs(solved / predicted - 1) < 0.10
    assert solved < 1.05 * bound
    fringe[s] = (solved, predicted, bound)
n_top_10 = density(BARRIER - np.interp(-10.0, xt, phi_t))
assert n_top_10 / density(u_off) < 1.5

# ---------- is it the place of the gate, or its side? ----------
t_thin = 10.0
v_thin = V_BACK * t_thin / T_BACK
r_thin_global = contact_of(*poisson(t_thin, v_thin))
r_thin_local = contact_of(*poisson(t_thin, v_thin, back_start=SPACER))
assert r_thin_local > 10 * r_thin_global

# ---------- sizes of neglected effects ----------
kappa = np.sqrt(2 * MASS * sc.m_e * u_off * e) / sc.hbar
tail = 1 / (2 * kappa)
g_tail = e * D * 1e18 * GAMMA * occupation(BARRIER - psi) * tail
r_top_tail = 1 / (1 / r_top + g_tail / 1e3)

def ballistic(u):
    k_t = np.sqrt(2 * MASS * sc.m_e * KT * e) / sc.hbar
    weight = quad(lambda t: np.sqrt(t) / (4 * np.cosh((t + u / KT) / 2)**2),
                  0, 60, limit=200)[0]
    return 1e3 / (DEGENERACY * e**2 / sc.h * k_t / np.pi * weight)

free_path = MOBILITY * MASS * sc.m_e / e \
    * np.sqrt(np.pi * KT * e / (2 * MASS * sc.m_e)) * 1e9
trap = 5e12 / TO_CM2
u_trap = BARRIER - balance(V_BACK, trap_dos=trap)
kt_hot = sc.k * T_HOT / e
hot = [line_model(BARRIER - balance(v, kt=kt_hot), kt_hot)[3]
       for v in (0.0, V_BACK)]

# ---------- output ----------
print(f"Barrier {BARRIER} eV, mass {MASS} m_e, degeneracy {DEGENERACY}")
print(f"Gap {GAP} nm, permittivity {K_GAP}; T {T_ROOM:.0f} K")
print(f"Back oxide {T_BACK:.0f} nm, permittivity {K_BACK}, {V_BACK:.0f} V")
print(f"Top oxide {T_TOP:.0f} nm, permittivity {K_TOP:.0f}, "
      f"spacer {SPACER:.0f} nm")
print(f"Mobility {MOBILITY*1e4:.0f} cm2/Vs, escape rate {GAMMA:.1e} 1/s, "
      f"contact length {L_CONTACT:.0f} nm")
print(f"kT = {KT:.4f} eV; D = {D*TO_CM2:.3e} 1/(eV cm2)")
print(f"C_m, C_b, C_t = {C_M*TO_UF:.3f}, {C_B*TO_UF:.4f}, "
      f"{C_T*TO_UF:.3f} uF/cm2")
print(f"C_q under metal, off / on = {D*occupation(u_off)*TO_UF:.3f} / "
      f"{D*occupation(u_on)*TO_UF:.2f} uF/cm2")
print(f"Charge called up by back gate C_b V_b = "
      f"{C_B*V_BACK*TO_CM2:.3e} cm^-2")
print(f"Taken by sheet under metal (on) = {density(u_on)*TO_CM2:.3e} cm^-2")
print(f"Channel density, both devices = {n_channel*TO_CM2:.3e} cm^-2")
print(f"Channel potential shift = {psi:.4f} V; top gate = {v_top:.3f} V")
for name, u in (("off", u_off), ("back gate on", u_on)):
    rho, sheet, lt, rc = line_model(u)
    print(f"Under metal, {name}: u = {u:.4f} eV, "
          f"n = {density(u)*TO_CM2:.3e} cm^-2, f0 = {occupation(u):.4f}")
    print(f"  rho_c = {rho*1e4:.3e} ohm cm2, R_s = {sheet/1e3:.1f} kohm, "
          f"L_T = {lt*1e9:.1f} nm, R_c = {rc:.3f} kohm um")
for v in (5.0, 10.0, 20.0, 30.0):
    u = BARRIER - balance(v)
    print(f"Sweep V_b = {v:.0f} V: n = {density(u)*TO_CM2:.3e} cm^-2, "
          f"R_c = {line_model(u)[3]:.2f} kohm um")
print(f"Log slope of R_c against n: dilute {slopes[0]:.3f}, "
      f"degenerate {slopes[1]:.3f}")
print(f"2D solution, R_c back-gated = {r_back:.3f} kohm um")
print(f"2D solution, R_c top-gated = {r_top:.1f} kohm um")
print(f"R_c ratios: off/back = {r_off/r_back:.1f}, "
      f"off/top = {r_off/r_top:.3f}, top/back = {r_top/r_back:.1f}")
print(f"Grid change of top-gated R_c = {100*grid_change:.2f} %")
print(f"Extra access resistance: back {access_of(xb, phi_b):.3f}, "
      f"top {access_of(xt, phi_t):.3f} kohm um")
for s in (0.0, 1.0, 10.0, 50.0):
    nb = density(BARRIER - np.interp(-s, xb, phi_b)) * TO_CM2
    nt = density(BARRIER - np.interp(-s, xt, phi_t)) * TO_CM2
    print(f"n at {s:.0f} nm under metal: back {nb:.3e}, top {nt:.3e} cm^-2")
for s, (solved, predicted, bound) in fringe.items():
    print(f"Top-gate fringe at {s:.0f} nm: solved {solved*1e3:.3f}, "
          f"kernel {predicted*1e3:.3f}, step {bound*1e3:.3f} mV")
print(f"Back-gate shift under metal = {(phi_on-phi_off)*1e3:.1f} mV")
print(f"Bottom gate, {t_thin:.0f} nm oxide, {v_thin:.2f} V: R_c global "
      f"{r_thin_global:.2f}, confined {r_thin_local:.1f} kohm um")
print(f"Oxide fields: back {V_BACK/T_BACK*10:.2f}, "
      f"top {(v_top-psi)/T_TOP*10:.2f} MV/cm")
print(f"Evanescent tail {tail*1e9:.2f} nm; top-gated R_c with it, low estimate, "
      f"{r_top_tail:.0f} kohm um")
print(f"Ballistic resistance: off {ballistic(u_off):.2f}, "
      f"on {ballistic(u_on):.3f} kohm um")
print(f"Mean free path = {free_path:.2f} nm; "
      f"level broadening = {sc.hbar*GAMMA/e*1e3:.4f} meV")
print(f"Traps {trap*TO_CM2:.0e} 1/(eV cm2): back-gated R_c = "
      f"{line_model(u_trap)[3]:.2f} kohm um")
print(f"At {T_HOT:.0f} K: R_c off {hot[0]:.1f}, "
      f"back-gated {hot[1]:.2f} kohm um")
for barrier in (0.25, 0.05, -0.05):
    pair = [line_model(barrier - balance(v, barrier=barrier))[3]
            for v in (0.0, V_BACK)]
    print(f"Barrier {barrier:.2f} eV: R_c off {pair[0]:.2f}, "
          f"back-gated {pair[1]:.2f} kohm um")
print("ALL CHECKS PASSED")
```

Output:

```
Barrier 0.15 eV, mass 0.5 m_e, degeneracy 4
Gap 0.5 nm, permittivity 2.0; T 300 K
Back oxide 90 nm, permittivity 3.9, 30 V
Top oxide 10 nm, permittivity 16, spacer 10 nm
Mobility 30 cm2/Vs, escape rate 3.0e+10 1/s, contact length 300 nm
kT = 0.0259 eV; D = 4.177e+14 1/(eV cm2)
C_m, C_b, C_t = 3.542, 0.0384, 1.417 uF/cm2
C_q under metal, off / on = 0.191 / 21.79 uF/cm2
Charge called up by back gate C_b V_b = 7.184e+12 cm^-2
Taken by sheet under metal (on) = 4.253e+12 cm^-2
Channel density, both devices = 7.149e+12 cm^-2
Channel potential shift = 0.1484 V; top gate = 0.961 V
Under metal, off: u = 0.1514 eV, n = 3.088e+10 cm^-2, f0 = 0.0029
  rho_c = 1.744e-04 ohm cm2, R_s = 6737.6 kohm, L_T = 50.9 nm, R_c = 342.820 kohm um
Under metal, back gate on: u = 0.0188 eV, n = 4.253e+12 cm^-2, f0 = 0.3255
  rho_c = 1.530e-06 ohm cm2, R_s = 48.9 kohm, L_T = 55.9 nm, R_c = 2.736 kohm um
Sweep V_b = 5 V: n = 1.862e+11 cm^-2, R_c = 57.06 kohm um
Sweep V_b = 10 V: n = 6.494e+11 cm^-2, R_c = 16.53 kohm um
Sweep V_b = 20 V: n = 2.275e+12 cm^-2, R_c = 4.90 kohm um
Sweep V_b = 30 V: n = 4.253e+12 cm^-2, R_c = 2.74 kohm um
Log slope of R_c against n: dilute -1.000, degenerate -0.500
2D solution, R_c back-gated = 2.723 kohm um
2D solution, R_c top-gated = 308.2 kohm um
R_c ratios: off/back = 125.9, off/top = 1.112, top/back = 113.2
Grid change of top-gated R_c = 0.18 %
Extra access resistance: back 0.015, top 5.116 kohm um
n at 0 nm under metal: back 5.144e+12, top 5.896e+10 cm^-2
n at 1 nm under metal: back 4.342e+12, top 4.750e+10 cm^-2
n at 10 nm under metal: back 4.261e+12, top 3.420e+10 cm^-2
n at 50 nm under metal: back 4.254e+12, top 3.123e+10 cm^-2
Top-gate fringe at 20 nm: solved 1.241, kernel 1.197, step 1.495 mV
Top-gate fringe at 40 nm: solved 0.444, kernel 0.423, step 0.497 mV
Back-gate shift under metal = 132.6 mV
Bottom gate, 10 nm oxide, 3.33 V: R_c global 2.86, confined 309.7 kohm um
Oxide fields: back 3.33, top 0.81 MV/cm
Evanescent tail 0.35 nm; top-gated R_c with it, low estimate, 149 kohm um
Ballistic resistance: off 13.74, on 0.108 kohm um
Mean free path = 1.02 nm; level broadening = 0.0197 meV
Traps 5e+12 1/(eV cm2): back-gated R_c = 3.10 kohm um
At 358 K: R_c off 132.3, back-gated 2.83 kohm um
Barrier 0.25 eV: R_c off 15537.39, back-gated 4.65 kohm um
Barrier 0.05 eV: R_c off 18.86, back-gated 1.95 kohm um
Barrier -0.05 eV: R_c off 5.46, back-gated 1.54 kohm um
ALL CHECKS PASSED
```
